**Stress in viscous oxide on cylindrical silicon**

The program tests the interface stresses \(\sigma_{rr}(a)=-2\eta ua|1/a^2-1/b^2|\) and \(\sigma_{\theta\theta}(a)=2s\eta ua(1/a^2+1/b^2)\) in a growing incompressible oxide. Here \(a\) and \(b\) are the interface and free-surface radii, \(\eta\) is the viscosity, \(u\) is the speed of fresh oxide away from the silicon, and \(s=+1\) or \(-1\) for convex or concave silicon. It asserts that the formulas agree with a collocation solution of continuity and force balance, and that the flow satisfies the Cartesian equations. It also asserts the volume balance, the equality of interface power and dissipation, the total hoop force and the thin-film limits. For the example, the normal and hoop stresses are \(-9.6\) and \(+101\) MPa on the cylinder, and \(-13\) and \(-124\) MPa in the hole. Further assertions show that a soft interface layer, or strong shear thinning in a thick film, can make the convex interface hoop stress compressive. The output also sizes surface tension, elasticity, stress-dependent growth and cooling, the last of which reverses the convex hoop stress in a rough estimate.

## Check in Python

```python
"""
Stress in an incompressible viscous oxide growing on cylindrical silicon.

Result under test, for the oxide at the silicon interface r = a:
    normal stress = -2 eta u a |1/a^2 - 1/b^2|      (compressive always)
    hoop stress   =  2 s eta u a (1/a^2 + 1/b^2)    (sign of s)
s = +1: oxide outside a silicon cylinder (convex), b > a
s = -1: oxide inside a hole in silicon (concave), b < a
b: free-surface radius; eta: viscosity; tension is positive
u: speed of fresh oxide away from the silicon, u = g (1 - 1/Omega)
g: oxide volume made per interface area and time
Omega: volume of oxide made per volume of silicon consumed
Working units: nm, s, MPa, so viscosity is in MPa s.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq


def formula_stresses(s, a, b, u, eta):
    normal = -2 * eta * u * a * abs(1 / a**2 - 1 / b**2)
    hoop = 2 * s * eta * u * a * (1 / a**2 + 1 / b**2)
    return normal, hoop


def collocation_flow(a, b, wall_velocity, viscosity, n=20):
    """Solve continuity and radial force balance for v(r) and p(r)."""
    k = np.arange(n + 1)
    x = np.cos(np.pi * k / n)
    r = (a + b) / 2 + (a - b) / 2 * x          # r[0] = a, r[-1] = b
    c = np.ones(n + 1)
    c[0] = c[-1] = 2
    c *= (-1.0)**k
    D = np.outer(c, 1 / c) / (r[:, None] - r[None, :] + np.eye(n + 1))
    D -= np.diag(D.sum(axis=1))
    eta = viscosity(r)
    inverse_r = np.diag(1 / r)
    radial = 2 * np.diag(eta) @ D
    hoop = 2 * np.diag(eta / r)
    m = n + 1
    A = np.zeros((2 * m, 2 * m))
    rhs = np.zeros(2 * m)
    A[:m, :m] = D + inverse_r
    A[m:, :m] = D @ radial + inverse_r @ (radial - hoop)
    A[m:, m:] = -D
    A[0, :] = 0
    A[0, 0] = 1
    rhs[0] = wall_velocity                    # velocity given at silicon
    A[-1, :] = 0
    A[-1, :m] = radial[-1]
    A[-1, -1] = -1                            # no traction at free surface
    solution = np.linalg.solve(A, rhs)
    v, p = solution[:m], solution[m:]
    return r, v, radial @ v - p, hoop @ v - p, D, eta


def integral_a_to_b(D, values):
    M = D.copy()
    f = values.copy()
    M[0, :] = 0
    M[0, 0] = 1
    f[0] = 0
    return np.linalg.solve(M, f)[-1]


def thinning_stresses(s, a, b, u, eta, tau_c):
    """Interface stresses when shear stress follows an asinh flow law."""
    def tau(r):
        return tau_c * np.arcsinh(2 * eta * u * a / (r**2 * tau_c))
    normal = -quad(lambda r: 2 * s * tau(r) / r, a, b)[0]
    return normal, normal + 2 * s * tau(a)


# Rough round parameters: thermal SiO2 on Si near 1200 C
a = 1000.0
h = 100.0
g = 0.05
Omega = 2.25
eta = 1.0e12 / 1e6
T = 1200.0 + constants.zero_Celsius
u = g * (1 - 1 / Omega)
cases = {"convex": (1, a + h), "concave": (-1, a - h)}

# Cartesian check of the flow and of its viscous stresses
X, Y, C, E = sp.symbols("x y C eta", positive=True)
R2 = X**2 + Y**2
V = sp.Matrix([C * X / R2, C * Y / R2])
gradient = V.jacobian([X, Y])
viscous = E * (gradient + gradient.T)
er = sp.Matrix([X, Y]) / sp.sqrt(R2)
et = sp.Matrix([-Y, X]) / sp.sqrt(R2)
assert sp.simplify(gradient.trace()) == 0
for i in range(2):
    force = sp.diff(viscous[i, 0], X) + sp.diff(viscous[i, 1], Y)
    assert sp.simplify(force) == 0            # hence uniform pressure
assert sp.simplify((er.T * viscous * er)[0] + 2 * E * C / R2) == 0
assert sp.simplify((et.T * viscous * et)[0] - 2 * E * C / R2) == 0

print(f"interface radius = {a:.0f} nm")
print(f"oxide thickness = {h:.0f} nm")
print(f"oxide production g = {g:.3f} nm/s")
print(f"volume ratio Omega = {Omega:.2f}")
print(f"viscosity = {eta * 1e6:.1e} Pa s")
print(f"temperature = {T:.2f} K")
print(f"silicon recession speed = {g / Omega:.5f} nm/s")
print(f"fresh oxide speed u = {u:.5f} nm/s")
print(f"stress scale 2 eta u/a = {2 * eta * u / a:.2f} MPa")

results = {}
for name, (s, b) in cases.items():
    normal, hoop = formula_stresses(s, a, b, u, eta)
    r, v, srr, stt, D, eta_r = collocation_flow(
        a, b, s * u, lambda q: eta + 0 * q)
    assert np.isclose(srr[0], normal, rtol=1e-5)
    assert np.isclose(stt[0], hoop, rtol=1e-5)
    assert normal < 0 and s * hoop > 0
    profile_rr = 2 * eta * s * a * u * (1 / b**2 - 1 / r**2)
    profile_tt = 2 * eta * s * a * u * (1 / b**2 + 1 / r**2)
    assert np.allclose(srr, profile_rr, atol=1e-4)
    assert np.allclose(stt, profile_tt, atol=1e-4)

    # Free-surface speed from conservation of reacted area
    R0 = np.sqrt(a**2 + (b**2 - a**2) / Omega)
    def outer_radius(t):
        at = a - s * g / Omega * t
        return np.sqrt(at**2 + Omega * (R0**2 - at**2))
    surface_speed = (outer_radius(1.0) - outer_radius(-1.0)) / 2
    assert np.isclose(surface_speed, v[-1], rtol=1e-5)

    # Interface power against dissipation, per unit cylinder length
    density = 2 * eta_r * ((D @ v)**2 + (v / r)**2)
    dissipation = s * integral_a_to_b(D, density * 2 * np.pi * r)
    power = -normal * u * 2 * np.pi * a
    assert dissipation > 0 and np.isclose(power, dissipation, rtol=1e-5)
    hoop_force = s * integral_a_to_b(D, stt)
    assert np.isclose(hoop_force, -s * a * normal, rtol=1e-5)

    # Thin-film limits
    thin_h = 0.1
    thin = formula_stresses(s, a, a + s * thin_h, u, eta)
    assert np.isclose(thin[0], -4 * eta * u * thin_h / a**2, rtol=1e-3)
    assert np.isclose(thin[1], 4 * s * eta * u / a, rtol=1e-3)
    pressure = -2 * eta * s * a * u / b**2
    results[name] = (normal, hoop, pressure)
    print(f"{name}: free-surface radius = {b:.0f} nm")
    print(f"{name}: original silicon radius = {R0:.1f} nm")
    print(f"{name}: free-surface velocity = {surface_speed:.5f} nm/s")
    print(f"{name}: interface normal stress = {normal:.2f} MPa")
    print(f"{name}: interface hoop stress = {hoop:.2f} MPa")
    print(f"{name}: free-surface hoop stress = {stt[-1]:.2f} MPa")
    print(f"{name}: pressure p = {pressure:.2f} MPa")
    print(f"{name}: mean hoop stress = {hoop_force / h:.2f} MPa")
print(f"thin-film normal estimate = {-4 * eta * u * h / a**2:.2f} MPa")
print(f"thin-film hoop magnitude = {4 * eta * u / a:.2f} MPa")

# Soft oxide at the interface: viscosity rises linearly to eta at r = b
soft = 0.02
for name, (s, b) in cases.items():
    def graded(q):
        return eta * (soft + (1 - soft) * (q - a) / (b - a))
    r, v, srr, stt, D, eta_r = collocation_flow(a, b, s * u, graded)
    weight = quad(lambda q: graded(q) / q**3, a, b)[0]
    predicted = 4 * s * a * u * (graded(a) / a**2 - weight)
    assert np.isclose(stt[0], predicted, rtol=1e-4)
    mean_hoop = s * integral_a_to_b(D, stt) / h
    assert srr[0] < 0 and stt[0] < 0 and s * mean_hoop > 0
    print(f"soft layer {name}: normal = {srr[0]:.2f} MPa")
    print(f"soft layer {name}: interface hoop = {stt[0]:.2f} MPa")
    print(f"soft layer {name}: mean hoop = {mean_hoop:.2f} MPa")
print(f"soft-layer viscosity ratio eta(a)/eta(b) = {soft:.2f}")

# Shear thinning, with a rough flow activation volume of 0.3 nm^3
kT = constants.k * T
tau_c = 2 * kT / 0.3e-27 / 1e6
print(f"shear-thinning stress 2kT/V, V=0.3 nm^3: {tau_c:.1f} MPa")
for name, (s, b) in cases.items():
    newtonian = formula_stresses(s, a, b, u, eta)
    limit = thinning_stresses(s, a, b, u, eta, 1e6)
    assert np.allclose(limit, newtonian, rtol=1e-5)
    n_thin, h_thin = thinning_stresses(s, a, b, u, eta, tau_c)
    assert n_thin < 0 and s * h_thin > 0
    print(f"thinning {name}: normal, hoop = {n_thin:.2f}, {h_thin:.2f} MPa")
strong2 = thinning_stresses(1, 1.0, 2.0, 1.0, 0.5e8, 1.0)
strong4 = thinning_stresses(1, 1.0, 4.0, 1.0, 0.5e8, 1.0)
concave4 = thinning_stresses(-1, 1.0, 0.25, 1.0, 0.5e8, 1.0)
assert strong2[1] > 0 > strong4[1] and strong4[0] < 0
assert concave4[0] < 0 and concave4[1] < 0
print(f"strong thinning convex b/a=2: hoop/tau_c = {strong2[1]:.2f}")
print(f"strong thinning convex b/a=4: hoop/tau_c = {strong4[1]:.2f}")

# Surface tension, rough 0.3 N/m = 300 MPa nm
gamma = 0.3 * 1e3
for name, (s, b) in cases.items():
    d = 0.01
    energy_change = gamma * 2 * np.pi * ((b + s * d) - (b - s * d))
    swept_area = 2 * np.pi * b * 2 * d
    shift = -s * gamma / b
    assert np.isclose(-energy_change / swept_area, shift, rtol=1e-8)
    print(f"surface-tension shift {name} = {shift:.3f} MPa")


def concave_normal_with_tension(thickness):
    b = a - thickness
    return formula_stresses(-1, a, b, u, eta)[0] + gamma / b


h_min = brentq(concave_normal_with_tension, 1e-6, h)
assert concave_normal_with_tension(h_min / 2) > 0
assert concave_normal_with_tension(h_min * 2) < 0
print(f"viscous model: concave normal tensile below h = {h_min:.2f} nm")
print(f"ambient pressure (1 atm) = {constants.atm / 1e6:.3f} MPa")

# Other neglected effects; all material parameters are rough
shear_modulus, bulk_modulus, silicon_shear = 3.0e4, 4.0e4, 6.0e4
normal_c, hoop_c, pressure_c = results["concave"]
growth_time = h / g
compress = pressure_c / bulk_modulus / growth_time / (u / a)
silicon_shift = a * abs(normal_c) / (2 * silicon_shear)
reaction = np.exp(normal_c * 1e6 * 0.01e-27 / kT)
diffusion = np.exp(-pressure_c * 1e6 * 0.07e-27 / kT)
print(f"relaxation time (G=30 GPa) = {eta / shear_modulus:.1f} s")
print(f"growth time h/g = {growth_time:.0f} s")
print(f"compression/flow strain (K=40 GPa) = {compress:.3f}")
print(f"elastic silicon displacement (G=60 GPa) = {silicon_shift:.3f} nm")
print(f"concave reaction factor (0.01 nm^3) = {reaction:.3f}")
print(f"concave diffusion factor (0.07 nm^3) = {diffusion:.3f}")
T_low = T - 100
factor = np.exp(5 * constants.e / constants.k * (1 / T_low - 1 / T))
low = formula_stresses(1, a, a + h, u, eta * factor)
low_thin = thinning_stresses(1, a, a + h, u, eta * factor,
                             tau_c * T_low / T)
print(f"viscosity factor 100 K lower (5 eV) = {factor:.1f}")
print(f"same g, 100 K lower: Newtonian hoop = {low[1]:.0f} MPa")
print(f"same g, 100 K lower: thinning hoop = {low_thin[1]:.0f} MPa")
cooling = -85e3 * 3e-6 * (T - 298.15)
print(f"cooling (85 GPa, 3e-6/K) = {cooling:.0f} MPa")
print(f"convex hoop, fast cooling = {results['convex'][1] + cooling:.0f} MPa")
print("success")
```

Running it gives:

```
interface radius = 1000 nm
oxide thickness = 100 nm
oxide production g = 0.050 nm/s
volume ratio Omega = 2.25
viscosity = 1.0e+12 Pa s
temperature = 1473.15 K
silicon recession speed = 0.02222 nm/s
fresh oxide speed u = 0.02778 nm/s
stress scale 2 eta u/a = 55.56 MPa
convex: free-surface radius = 1100 nm
convex: original silicon radius = 1045.6 nm
convex: free-surface velocity = 0.02525 nm/s
convex: interface normal stress = -9.64 MPa
convex: interface hoop stress = 101.47 MPa
convex: free-surface hoop stress = 91.83 MPa
convex: pressure p = -45.91 MPa
convex: mean hoop stress = 96.42 MPa
concave: free-surface radius = 900 nm
concave: original silicon radius = 956.8 nm
concave: free-surface velocity = -0.03086 nm/s
concave: interface normal stress = -13.03 MPa
concave: interface hoop stress = -124.14 MPa
concave: free-surface hoop stress = -137.17 MPa
concave: pressure p = 68.59 MPa
concave: mean hoop stress = -130.32 MPa
thin-film normal estimate = -11.11 MPa
thin-film hoop magnitude = 111.11 MPa
soft layer convex: normal = -4.69 MPa
soft layer convex: interface hoop = -2.47 MPa
soft layer convex: mean hoop = 46.92 MPa
soft layer concave: normal = -6.98 MPa
soft layer concave: interface hoop = -9.20 MPa
soft layer concave: mean hoop = -69.82 MPa
soft-layer viscosity ratio eta(a)/eta(b) = 0.02
shear-thinning stress 2kT/V, V=0.3 nm^3: 135.6 MPa
thinning convex: normal, hoop = -9.43, 98.79 MPa
thinning concave: normal, hoop = -12.61, -120.83 MPa
strong thinning convex b/a=2: hoop/tau_c = 12.69
strong thinning convex b/a=4: hoop/tau_c = -10.92
surface-tension shift convex = -0.273 MPa
surface-tension shift concave = 0.333 MPa
viscous model: concave normal tensile below h = 2.70 nm
ambient pressure (1 atm) = 0.101 MPa
relaxation time (G=30 GPa) = 33.3 s
growth time h/g = 2000 s
compression/flow strain (K=40 GPa) = 0.031
elastic silicon displacement (G=60 GPa) = 0.109 nm
concave reaction factor (0.01 nm^3) = 0.994
concave diffusion factor (0.07 nm^3) = 0.790
viscosity factor 100 K lower (5 eV) = 17.6
same g, 100 K lower: Newtonian hoop = 1787 MPa
same g, 100 K lower: thinning hoop = 630 MPa
cooling (85 GPa, 3e-6/K) = -300 MPa
convex hoop, fast cooling = -198 MPa
success
```
